# The lowest triplet of a two-electron silicon dot: test program

```python
"""
Result under test: two electrons in a silicon dot have the lowest triplet gap
    gap = min(Ev, D_orb)                       without intervalley exchange,
    gap = sqrt(Ev^2 + J^2/4) - 3 J/2           on the valley branch with exchange.
Ev    : splitting of the two valley eigenstates
D_orb : interacting orbital triplet gap inside one valley
J     : intervalley exchange energy in the orbital ground state
A positive gap means that the singlet is lower. Energies in meV, lengths in nm.
The dot is parabolic in the plane; the well has hard walls and one subband.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh
from scipy.special import eval_jacobi, erfcx, j0

# Material and dot parameters (rough typical values for a Si/SiGe dot)
mass_t, mass_l, permittivity = 0.19, 0.92, 11.7
lattice, k0_fraction = 0.543, 0.85
hw, width, Ev = 3.0, 8.0, 0.1
tilt_degrees = 0.1

hbar2_me = sc.hbar**2 / sc.m_e / sc.e * 1e21          # meV nm^2
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e12    # meV nm
hbar2_m = hbar2_me / mass_t
length = np.sqrt(hbar2_m / hw)
two_k0 = 2 * k0_fraction * 2 * np.pi / lattice


def gauss(n, a=0.0, b=1.0):
    x, w = np.polynomial.legendre.leggauss(n)
    return a + (b - a) * (x + 1) / 2, w * (b - a) / 2


def well_density(z):
    return 2 / width * np.sin(np.pi * z / width)**2


def overlap(s):
    """Integral over z of density(z) * density(z+s), for 0 <= s <= width."""
    s = np.asarray(s, dtype=float)
    x, w = gauss(20)
    z = (width - s)[..., None] * x
    values = well_density(z) * well_density(z + s[..., None])
    return (width - s) * (values @ w)


def repulsion(rho):
    """Coulomb energy averaged over the well; s = rho*sinh(u) tames small rho."""
    rho = np.asarray(rho, dtype=float)
    x, w = gauss(60)
    top = np.arcsinh(width / rho)
    s = np.minimum(rho[..., None] * np.sinh(top[..., None] * x), width)
    return 2 * coulomb / permittivity * top * (overlap(s) @ w)


def solve_relative(m, n_basis, quantum, osc_length, potential):
    """Lowest relative state of angular momentum m.
    Basis: x^m (1-x) times Jacobi polynomials, x = rho/radius, orthogonal
    with the planar weight and dense near rho = 0."""
    radius = 11 * osc_length
    u, wu = gauss(400)
    x, wx = u**2, 2 * u * wu
    y, r = 2 * x - 1, radius * x
    w = wx * radius * r
    a, b = 2, 2 * m + 1
    f, df, origin = [], [], []
    for k in range(n_basis):
        p = eval_jacobi(k, a, b, y)
        dp = np.zeros_like(y)
        if k > 0:
            dp = (k + a + b + 1) * eval_jacobi(k - 1, a + 1, b + 1, y)
        value = x**m * (1 - x) * p
        slope = (m * x**m / x * (1 - x) - x**m) * p + x**m * (1 - x) * dp
        norm = np.sqrt(np.sum(w * value**2))
        f.append(value / norm)
        df.append(slope / norm / radius)
        origin.append(eval_jacobi(k, a, b, -1.0) / norm)
    f, df, origin = np.array(f), np.array(df), np.array(origin)
    stiffness = quantum * osc_length**2
    local = (stiffness * m**2 / r**2 + quantum * r**2 / (4 * osc_length**2)
             + potential(r))
    matrix = stiffness * (df * w) @ df.T + (f * (w * local)) @ f.T
    energy, vec = eigh(matrix, subset_by_index=[0, 0])
    c = vec[:, 0]
    contact_density = (c @ origin)**2 / (2 * np.pi) if m == 0 else 0.0
    return energy[0], contact_density, r, (c @ f)**2 * w


# Radial solver against closed-form states (hbar = mass = charge = 1):
# (1+r) exp(-r^2/4) at quantum 1, and r (1+r/3) exp(-r^2/12) at quantum 1/3
e_cusp, contact_cusp = solve_relative(0, 45, 1.0, 1.0, lambda r: 1 / r)[:2]
e_odd = solve_relative(1, 45, 1 / 3, np.sqrt(3), lambda r: 1 / r)[0]
assert abs(e_cusp - 2) < 1e-5
assert abs(e_odd - 1) < 1e-5
assert abs(contact_cusp * 2 * np.pi * (3 + np.sqrt(2 * np.pi)) - 1) < 1e-3

# The example's interacting orbital levels
e_even, contact, rho, prob = solve_relative(0, 45, hw, length, repulsion)
e_one = solve_relative(1, 45, hw, length, repulsion)[0]
small_basis = solve_relative(0, 32, hw, length, repulsion)
assert abs(small_basis[0] - e_even) < 1e-3
assert abs(small_basis[1] / contact - 1) < 0.01
assert abs(prob.sum() - 1) < 1e-6
orbital_gap = e_one - e_even
ground_energy = e_even + hw
rms_separation = np.sqrt(np.sum(prob * rho**2))

# Independent Cartesian grid, also used for elliptical dots
n_grid, step = 34, 2.5
points = (np.arange(n_grid) + 0.5) * step
grid_repulsion = repulsion(np.hypot(points[:, None], points[None, :]))
# Point sampling of -log(rho) on this offset grid misses step^2*log(2)/2
# of its integral; the four points nearest to the origin share the remainder.
log_strength = 2 * coulomb / permittivity * float(overlap(0.0))
grid_repulsion[0, 0] += log_strength * np.log(2) / 8


def kinetic(parity):
    i = np.arange(n_grid)
    d = i[:, None] - i[None, :]
    same = np.where(d == 0, np.pi**2 / 3,
                    2.0 * (-1.0)**np.abs(d) / np.where(d == 0, 1, d)**2)
    s = i[:, None] + i[None, :] + 1
    mirror = 2.0 * (-1.0)**s / s**2
    return hbar2_m / step**2 * (same + parity * mirror)


def grid_level(ratio, parity_x):
    """Soft axis x has quantum hw*ratio, hard axis y has hw/ratio."""
    trap = ((hw * ratio * points[:, None])**2
            + (hw / ratio * points[None, :])**2) / (4 * hbar2_m)
    one = np.eye(n_grid)
    h = np.kron(kinetic(parity_x), one) + np.kron(one, kinetic(1))
    h += np.diag((trap + grid_repulsion).ravel())
    e, v = eigh(h, subset_by_index=[0, 0])
    at_zero = np.sqrt(2) * np.sinc(np.arange(n_grid) + 0.5) / np.sqrt(step)
    amplitude = at_zero @ v[:, 0].reshape(n_grid, n_grid) @ at_zero
    return e[0], amplitude**2


grid_even, grid_contact = grid_level(1.0, 1)
grid_odd = grid_level(1.0, -1)[0]
assert abs(grid_even - e_even) < 0.03
assert abs(grid_odd - e_one) < 0.03
# The grid resolves the correlation hole only to about one step.
assert abs(grid_contact / contact - 1) < 0.20
ellipse_gap = {r: grid_level(r, -1)[0] - grid_level(r, 1)[0] for r in (0.9, 0.7)}

# Short-wave exchange formula against direct oscillatory quadrature,
# for two uncorrelated electrons in the oscillator ground state
s, ws = gauss(500, 0.0, width)
lateral = coulomb * np.sqrt(np.pi / 2) / length * erfcx(s / np.sqrt(2) / length)
exchange_direct = 2 * np.sum(ws * overlap(s) * lateral * np.cos(two_k0 * s))
contact_strength = 4 * np.pi * coulomb / two_k0**2 * float(overlap(0.0))
exchange_free = contact_strength / (2 * np.pi * length**2)
assert abs(exchange_direct / exchange_free - 1) < 0.01
J = contact_strength * contact

# Configuration interaction in orbital x valley space
max_shell = 5
orbitals = [(a, b) for a in range(max_shell + 1)
            for b in range(max_shell + 1 - a)]
nx, ny = np.array(orbitals).T
n_orb = len(orbitals)
x = np.linspace(-12, 12, 401)
dx = x[1] - x[0]
phi = [np.pi**-0.25 * np.exp(-x**2 / 2)]
phi.append(np.sqrt(2) * x * phi[0])
for k in range(1, max_shell):
    phi.append(np.sqrt(2 / (k + 1)) * x * phi[k]
               - np.sqrt(k / (k + 1)) * phi[k - 1])
phi = np.array(phi)
products = (phi[:, None, :] * phi[None, :, :]).reshape(-1, x.size) * dx


def fourier(q):
    f = products @ np.exp(-1j * np.outer(x, q))
    return f.reshape(max_shell + 1, max_shell + 1, -1)


q_rad, w_rad = gauss(70, 0.0, 12.0)
n_angle = 48
angle = 2 * np.pi * np.arange(n_angle) / n_angle
fx = fourier(np.outer(q_rad, np.cos(angle)).ravel())
fy = fourier(np.outer(q_rad, np.sin(angle)).ravel())
pair = (fx[nx[:, None], nx[None, :]]
        * fy[ny[:, None], ny[None, :]]).reshape(n_orb**2, -1)


def two_body(radial_weight):
    w = np.repeat(radial_weight, n_angle) * 2 * np.pi / n_angle
    v = ((pair * w) @ pair.conj().T).real
    return v.reshape((n_orb,) * 4).transpose(0, 2, 1, 3)


form = 2 * np.exp(-np.outer(q_rad / length, s)) @ (ws * overlap(s))
V_smooth = two_body(coulomb / permittivity * form * w_rad / (2 * np.pi * length))
V_contact = two_body(q_rad * w_rad / (4 * np.pi**2 * length**2))
one2, Z, X = np.eye(2), np.diag([1.0, -1.0]), np.array([[0.0, 1.0], [1.0, 0.0]])
size = 2 * n_orb


def spin_levels(splitting, strength=0.0, phase_gradient=0.0, scale_v=1.0):
    """Two lowest singlets and two lowest triplets of the full problem."""
    f = fourier(np.array([phase_gradient * length]))[:, :, 0]
    f = f[nx[:, None], nx[None, :]] * (ny[:, None] == ny[None, :])
    h = np.kron(np.diag(hw * (nx + ny + 1.0)), one2)
    h += splitting / 2 * (np.kron(f.real, Z) - np.kron(f.imag, X))
    full = np.einsum('abcd,vx,wy->avbwcxdy', scale_v * V_smooth, one2, one2)
    if strength:
        for op in (Z, X):
            full = full + strength / 2 * np.einsum(
                'abcd,vx,wy->avbwcxdy', V_contact, op, op)
    g = full.reshape(size**2, size**2)
    g = g + np.kron(h, np.eye(size)) + np.kron(np.eye(size), h)
    result = []
    for sign, offset in ((1, 0), (-1, 1)):
        i, j = np.triu_indices(size, offset)
        rows, swapped = i * size + j, j * size + i
        block = g[np.ix_(rows, rows)] + sign * g[np.ix_(rows, swapped)]
        scale = np.where(i == j, np.sqrt(0.5), 1.0)
        block = block * scale[:, None] * scale[None, :]
        result.append(eigh(block, eigvals_only=True, subset_by_index=[0, 1]))
    return result


# CI against the radial solver at one quarter of the repulsion,
# where six oscillator shells describe the correlation hole well
S, T = spin_levels(20.0, scale_v=0.25)
quarter = [solve_relative(m, 45, hw, length, lambda r: repulsion(r) / 4)[0]
           for m in (0, 1)]
assert -2e-3 < S[0] + 20.0 - (quarter[0] + hw) < 0.05
assert abs(T[0] - S[0] - (quarter[1] - quarter[0])) < 0.05

# Full repulsion: oscillator shells converge slowly at small separation,
# so the variational energy lies above the radial one by a small part.
S, T = spin_levels(20.0)
ci_orbital_gap = T[0] - S[0]
ci_ground = S[0] + 20.0
assert -2e-3 < ci_ground - ground_energy < 0.03 * ground_energy
assert abs(ci_orbital_gap - orbital_gap) < 0.3

# The minimum law, on both sides of the crossing
for trial in (Ev, 0.5 * ci_orbital_gap, 2 * ci_orbital_gap):
    S, T = spin_levels(trial)
    assert abs(T[0] - S[0] - min(trial, ci_orbital_gap)) < 1e-8
    if trial == Ev:
        ci_gap = T[0] - S[0]
        ci_singlet_gap = S[1] - S[0]
        assert abs(ci_singlet_gap - Ev) < 1e-8

# Exchange splits the excited singlet-triplet pair by J: the triplet drops
# by J and the singlet stays. A weak contact term keeps orbital mixing small.
# Without smooth repulsion J has a closed form.
weak = 0.1 * contact_strength
S, T = spin_levels(Ev, weak, scale_v=0.0)
assert abs((S[1] - T[0]) / (0.1 * exchange_free) - 1) < 0.01

# Exchange formula for the gap, with the full smooth repulsion
S, T = spin_levels(Ev, weak)
J_ci = S[1] - T[0]
signs = []
for multiple in (0.5, 1.3, 1.6, 5.0):
    trial = multiple * J_ci
    S, T = spin_levels(trial, weak)
    predicted = np.sqrt(trial**2 + J_ci**2 / 4) - 1.5 * J_ci
    assert abs(T[0] - S[0] - predicted) < 0.01 * J_ci
    signs.append(bool(T[0] > S[0]))
assert signs == [False, False, True, True]

# Interface tilt in the limit of a smooth valley phase q*x, averaged over one
# or two electrons. A real 0.1 degree tilt is made of atomic steps about 78 nm
# apart, each shifting the phase by 2.67 rad; the factors then depend on where
# the dot sits between the steps.
q_tilt = two_k0 * np.tan(np.radians(tilt_degrees))
factor_one = np.exp(-(q_tilt * length)**2 / 4)
factor_two = (np.exp(-(q_tilt * length)**2 / 8)
              * np.sum(prob * j0(q_tilt * rho / 2)))
S, T = spin_levels(Ev / 5, 0.0, q_tilt)
assert abs((T[0] - S[0]) / (Ev / 5) - factor_two) < 0.005
S, T = spin_levels(Ev, 0.0, q_tilt)
tilted_gap = T[0] - S[0]

gap_exchange = np.sqrt(Ev**2 + J**2 / 4) - 1.5 * J
subband = 3 * np.pi**2 * hbar2_me / (2 * mass_l * width**2)
g_mu_b = 2 * sc.physical_constants['Bohr magneton in eV/T'][0] * 1e3
k_b = sc.k / sc.e * 1e3


def excited_fraction(temperature):
    b = np.exp(-Ev / (k_b * temperature))
    return (4 * b + b**2) / (1 + 4 * b + b**2)


# Conditions that the example relies on
assert np.sqrt(2) * J < Ev < orbital_gap
assert Ev < ellipse_gap[0.9]
assert abs(gap_exchange / Ev - 1) < 0.1


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("transverse mass", mass_t, "electron masses")
show("longitudinal mass", mass_l, "electron masses")
show("relative permittivity", permittivity, "")
show("lattice constant", lattice, "nm")
show("valley position k0", k0_fraction, "of 2 pi/a")
show("wave number 2 k0", two_k0, "1/nm")
show("one-electron orbital spacing", hw, "meV")
show("well width", width, "nm")
show("valley splitting Ev", Ev, "meV")
show("oscillator length", length, "nm")
show("Coulomb/orbital ratio", coulomb / permittivity / length / hw, "")
show("two-electron orbital ground energy", ground_energy, "meV")
show("interaction cost above 2 hw", ground_energy - 2 * hw, "meV")
show("rms electron separation", rms_separation, "nm")
show("orbital triplet gap, radial", orbital_gap, "meV", 3)
show("orbital triplet gap, grid", grid_odd - grid_even, "meV", 3)
show("orbital triplet gap, CI", ci_orbital_gap, "meV", 3)
show("CI ground energy", ci_ground, "meV")
show("CI lowest triplet gap at Ev", ci_gap, "meV", 6)
show("CI first excited singlet gap at Ev", ci_singlet_gap, "meV", 6)
show("contact density, radial", contact, "1/nm^2", 3)
show("contact density, grid", grid_contact, "1/nm^2", 3)
show("contact density, uncorrelated", 1 / (2 * np.pi * length**2), "1/nm^2", 3)
show("exchange J, uncorrelated, formula", exchange_free * 1e3, "ueV", 3)
show("exchange J, uncorrelated, quadrature", exchange_direct * 1e3, "ueV", 3)
show("exchange J, correlated, unscreened", J * 1e3, "ueV", 2)
show("triplet gap with this J", gap_exchange * 1e3, "ueV", 3)
show("Ev below which triplet is ground", np.sqrt(2) * J * 1e3, "ueV", 2)
show("interface tilt, as a smooth phase gradient", tilt_degrees, "degree")
show("tilt factor, one electron", factor_one, "", 3)
show("tilt factor, two electrons", factor_two, "", 3)
show("CI triplet gap with tilt", tilted_gap * 1e3, "ueV", 3)
show("orbital gap, axis quanta 0.9 hw and hw/0.9", ellipse_gap[0.9], "meV", 2)
show("orbital gap, axis quanta 0.7 hw and hw/0.7", ellipse_gap[0.7], "meV", 2)
show("next subband above the first", subband, "meV", 3)
show("thermal energy at 0.1 K", k_b * 0.1 * 1e3, "ueV", 3)
show("excited fraction at 0.1 K", excited_fraction(0.1), "", 2)
show("excited fraction at 1 K", excited_fraction(1.0), "", 2)
show("in-plane field of singlet-triplet crossing", Ev / g_mu_b, "T", 3)
print("no test failed")
```

Running it gives:

```
transverse mass: 0.19 electron masses
longitudinal mass: 0.92 electron masses
relative permittivity: 11.7
lattice constant: 0.543 nm
valley position k0: 0.85 of 2 pi/a
wave number 2 k0: 19.67 1/nm
one-electron orbital spacing: 3 meV
well width: 8 nm
valley splitting Ev: 0.1 meV
oscillator length: 11.56 nm
Coulomb/orbital ratio: 3.548
two-electron orbital ground energy: 13.79 meV
interaction cost above 2 hw: 7.787 meV
rms electron separation: 26.56 nm
orbital triplet gap, radial: 0.913 meV
orbital triplet gap, grid: 0.913 meV
orbital triplet gap, CI: 0.91 meV
CI ground energy: 13.79 meV
CI lowest triplet gap at Ev: 0.1 meV
CI first excited singlet gap at Ev: 0.1 meV
contact density, radial: 1.85e-05 1/nm^2
contact density, grid: 2e-05 1/nm^2
contact density, uncorrelated: 0.00119 1/nm^2
exchange J, uncorrelated, formula: 10.4 ueV
exchange J, uncorrelated, quadrature: 10.5 ueV
exchange J, correlated, unscreened: 0.16 ueV
triplet gap with this J: 99.8 ueV
Ev below which triplet is ground: 0.23 ueV
interface tilt, as a smooth phase gradient: 0.1 degree
tilt factor, one electron: 0.961
tilt factor, two electrons: 0.93
CI triplet gap with tilt: 92.5 ueV
orbital gap, axis quanta 0.9 hw and hw/0.9: 0.52 meV
orbital gap, axis quanta 0.7 hw and hw/0.7: 0.13 meV
next subband above the first: 19.2 meV
thermal energy at 0.1 K: 8.62 ueV
excited fraction at 0.1 K: 3.6e-05
excited fraction at 1 K: 0.57
in-plane field of singlet-triplet crossing: 0.864 T
no test failed
```
